# Mean Capture Time of an Oxide Defect Through a Metastable State: a numerical check

```python
"""Mean first-passage time of two-step charge capture in an oxide defect.

Result under test: tau = (a + b + c)/(a c), start in neutral state 1,
absorption in stable charged state 2, metastable charged state 2' between.
a: rate 1 -> 2',  b: rate 2' -> 1,  c: rate 2' -> 2  (all in 1/s).
The example obtains a and b from classical multiphonon transfer of holes
between one inversion subband and a defect in a SiO2 interlayer under HfO2.
Energies are in eV, lengths in nm, sheet densities in 1/cm2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, quad_vec
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import ai_zeros, ive, expit


def mean_capture_time(a, b, c):
    return (a + b + c) / (a * c)


def transient_matrix(a, b, c):
    """Master equation dP/dt = M P for P = (P1, P2')."""
    return np.array([[-a, b], [a, -(b + c)]])


def decay_rates(a, b, c):
    total = a + b + c
    fast = 0.5 * (total + np.sqrt(total**2 - 4 * a * c))
    return a * c / fast, fast


def backward_times(a, b, c):
    """Mean passage times from 1 and 2' by a linear solve."""
    return np.linalg.solve(-transient_matrix(a, b, c).T, np.ones(2))


def survival_integrals(a, b, c, start):
    """Integrals of P1, P2' and t (P1 + P2') over time."""
    matrix = transient_matrix(a, b, c)
    slow, fast = np.sort(np.linalg.eigvals(-matrix).real)

    def integrand(t):
        p = expm(matrix * t) @ start
        return np.array([p[0], p[1], t * p.sum()])

    edges = (0.0, 20 / fast, 45 / slow)
    return sum(quad_vec(integrand, lo, hi, epsrel=1e-9, limit=300)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


# ---------------- device and defect parameters ----------------
q = const.e
TEMPERATURE = 400.0          # K
FIELD = 6.0                  # MV/cm in the SiO2 interlayer
DEPTH = 0.6                  # nm, defect below the channel interface
INTERLAYER = 1.0             # nm
HIGHK_THICKNESS = 2.0        # nm
K_SIO2, K_SI, K_HFO2 = 3.9, 11.7, 20.0
DEPLETION = 3e12             # 1/cm2, fixed depletion charge number
MASS_NORMAL, MASS_PLANE = 0.3, 0.6   # hole masses / electron mass
MASS_OXIDE, BARRIER_OXIDE = 0.4, 4.5     # SiO2 tunnelling, eV
MASS_HIGHK, BARRIER_HIGHK = 0.2, 2.5     # HfO2 tunnelling, eV
CROSS_SECTION = 1e-15        # cm2
IMPACT_RATE = 5e13           # 1/s, interface impacts per hole
RELAXATION = 2.2             # eV, E_R
LEVEL = 0.85                 # eV, 2' minus 1 for hole at valence edge
ATTEMPT = 1e13               # 1/s
BARRIER_C = 0.9              # eV, 2' -> 2
STABILIZATION = 0.4          # eV, 2 below 2'
BARRIER_SIDE = 1.2           # eV, 1 -> neutral metastable state
PHONON = 0.05                # eV
ROUGH_BREAKDOWN = 10.0       # MV/cm, rough

KINETIC = const.hbar**2 / (2 * const.m_e) / q * 1e18   # eV nm2
AIRY = -ai_zeros(3)[0]


def thermal_energy(temperature):
    return const.k * temperature / q


def channel(field, temperature):
    """Hole density, subband energies, density of states, eta."""
    total = K_SIO2 * const.epsilon_0 * field * 1e8 / q * 1e-4
    holes = total - DEPLETION
    well = q * (DEPLETION + holes / 2) * 1e4 / (K_SI * const.epsilon_0)
    levels = AIRY * (KINETIC / MASS_NORMAL * (well * 1e-9)**2)**(1 / 3)
    dos = MASS_PLANE * const.m_e / (np.pi * const.hbar**2) * q * 1e-4
    eta = np.log(np.expm1(holes / (dos * thermal_energy(temperature))))
    return holes, levels, dos, eta


def energy_step(field, temperature):
    return LEVEL - channel(field, temperature)[1][0] - 0.1 * field * DEPTH


def tunnel_factor():
    kappa = np.sqrt(MASS_OXIDE * BARRIER_OXIDE / KINETIC)
    return np.exp(-2 * kappa * DEPTH)


def capture_integral(field, temperature, offset=0.0):
    kt = thermal_energy(temperature)
    _, _, dos, eta = channel(field, temperature)
    step = energy_step(field, temperature)

    def integrand(e):
        barrier = (RELAXATION + step - e)**2 / (4 * RELAXATION)
        return dos * expit(eta - e / kt) * np.exp(-barrier / kt)
    return quad(integrand, offset, offset + 1.5, epsabs=0,
                epsrel=1e-10, limit=200)[0]


def emission_integral(field, temperature):
    kt = thermal_energy(temperature)
    _, _, dos, eta = channel(field, temperature)
    step = energy_step(field, temperature)

    def integrand(e):
        barrier = (RELAXATION - step + e)**2 / (4 * RELAXATION)
        return dos * expit(e / kt - eta) * np.exp(-barrier / kt)
    return quad(integrand, 0, 1.5, epsabs=0, epsrel=1e-10, limit=200)[0]


def rates(field, temperature):
    prefactor = CROSS_SECTION * IMPACT_RATE * tunnel_factor()
    a = prefactor * capture_integral(field, temperature)
    b = prefactor * emission_integral(field, temperature)
    c = ATTEMPT * np.exp(-BARRIER_C / thermal_energy(temperature))
    return a, b, c


kt = thermal_energy(TEMPERATURE)
a, b, c = rates(FIELD, TEMPERATURE)
tau = mean_capture_time(a, b, c)
holes, levels, dos, eta = channel(FIELD, TEMPERATURE)
step = energy_step(FIELD, TEMPERATURE)

# ---------------- tests of the passage-time theory ----------------
for trial in [(2.0, 5.0, 3.0), (0.1, 40.0, 1.5), (30.0, 0.2, 1.0),
              (a, b, c)]:
    ra, rb, rc = trial
    mean = mean_capture_time(*trial)
    time1, time2, moment = survival_integrals(*trial, np.array([1.0, 0.0]))
    assert np.isclose(time1 + time2, mean, rtol=1e-6)
    assert np.isclose(time1, (rb + rc) / (ra * rc), rtol=1e-6)
    assert np.isclose(time2, 1 / rc, rtol=1e-5)
    variance = 2 * moment - (time1 + time2)**2
    assert np.isclose(variance, mean**2 - 2 / (ra * rc), rtol=1e-4)
    from_meta = survival_integrals(*trial, np.array([0.0, 1.0]))
    assert np.isclose(from_meta[:2].sum(), (ra + rb) / (ra * rc), rtol=1e-6)
    assert np.allclose(backward_times(*trial),
                       [mean, (ra + rb) / (ra * rc)], rtol=1e-9)
    slow, fast = decay_rates(*trial)
    for t in (0.3 / fast, 0.5 * mean, 2 * mean):
        direct = expm(transient_matrix(*trial) * t)[:, 0].sum()
        closed = (fast * np.exp(-slow * t)
                  - slow * np.exp(-fast * t)) / (fast - slow)
        assert np.isclose(direct, closed, rtol=1e-8)
    # the next term of the short-time series is smaller by (a+b+c)t/3
    t = 1e-3 / (ra + rb + rc)
    early = 1 - expm(transient_matrix(*trial) * t)[:, 0].sum()
    assert np.isclose(early, ra * rc * t**2 / 2, rtol=1e-3)

# random clocks: five standard errors allowed for sampling noise
rng = np.random.default_rng(12)
ra, rb, rc = 1.0, 2.0, 1.5
samples = 200000
clock = np.zeros(samples)
visits = np.zeros(samples)
active = np.arange(samples)
while active.size:
    clock[active] += rng.exponential(1 / ra, active.size)
    back = rng.exponential(1 / rb, active.size)
    relax = rng.exponential(1 / rc, active.size)
    clock[active] += np.minimum(back, relax)
    visits[active] += 1
    active = active[back < relax]
sim_mean = clock.mean()
sim_error = clock.std() / np.sqrt(samples)
assert abs(sim_mean - mean_capture_time(ra, rb, rc)) < 5 * sim_error
assert abs(visits.mean() - (rb + rc) / rc) < 5 * visits.std() / samples**0.5

# limiting laws, against the linear solve
assert np.isclose(backward_times(1.0, 1e5, 2.0)[0], 1e5 / 2, rtol=1e-4)
assert np.isclose(backward_times(1e6, 3.0, 2.0)[0], 1 / 2, rtol=1e-4)

# ---------------- tests of the rate model ----------------
crossing = brentq(lambda u: RELAXATION * u**2
                  - RELAXATION * (u - 1)**2 - step, -2, 3)
barrier_forward = (RELAXATION + step)**2 / (4 * RELAXATION)
assert np.isclose(RELAXATION * crossing**2, barrier_forward, rtol=1e-9)
assert np.isclose(b / a, np.exp(step / kt - eta), rtol=1e-7)
filled = quad(lambda e: dos * expit(eta - e / kt), 0, 2,
              epsabs=0, epsrel=1e-10, limit=200)[0]
assert np.isclose(filled, holes, rtol=1e-7)

# apparent activation energy: whole tau against its weighted parts
t_low, t_high = TEMPERATURE - 0.5, TEMPERATURE + 0.5
d_beta = 1 / thermal_energy(t_high) - 1 / thermal_energy(t_low)
r_low, r_high = rates(FIELD, t_low), rates(FIELD, t_high)
slope_a, slope_b, slope_c = -np.log(np.array(r_high) / r_low) / d_beta
activation = np.log(backward_times(*r_high)[0]
                    / backward_times(*r_low)[0]) / d_beta
weighted = ((b + c) * slope_a - b * slope_b
            + (a + b) * slope_c) / (a + b + c)
assert abs(activation - weighted) < 1e-3


# ---------------- neglected effects ----------------
def quantum_weight(quanta, phonon):
    """Single-mode Huang-Rhys weight for release of given quanta."""
    huang = RELAXATION / phonon
    n = 1 / np.expm1(phonon / kt)
    z = 2 * huang * np.sqrt(n * (n + 1))
    return (np.exp(z - huang * (2 * n + 1)) * ((n + 1) / n)**(quanta / 2)
            * ive(np.abs(quanta), z))


def quantum_ratio(phonon):
    classical = (np.exp(-barrier_forward / kt)
                 / np.sqrt(4 * np.pi * RELAXATION * kt))
    return quantum_weight(-step / phonon, phonon) / phonon / classical


quanta = np.arange(-80, 201)
weights = quantum_weight(quanta, PHONON)
assert np.isclose(weights.sum(), 1, rtol=1e-8)
assert np.isclose((quanta * weights).sum() * PHONON, RELAXATION, rtol=1e-7)
# slow phonons must give back the classical factor, up to small terms
assert abs(quantum_ratio(0.005) - 1) < 0.03
ratio_quantum = quantum_ratio(PHONON)

sloped = quad(lambda x: np.sqrt(MASS_OXIDE * (
    BARRIER_OXIDE - levels[0] - 0.1 * FIELD * x) / KINETIC), 0, DEPTH)[0]
ratio_slope = np.exp(-2 * sloped) / tunnel_factor()

base = capture_integral(FIELD, TEMPERATURE)
ratio_subbands = sum(capture_integral(FIELD, TEMPERATURE, e - levels[0])
                     for e in levels) / base


def scaled_time(ratio):
    return mean_capture_time(ratio * a, ratio * b, c)


# metal-gate electrons neutralizing 2', counted only in a (kT)^2 window
# at the gate Fermi level; deeper electrons and transverse energy, left
# out here, raise the rate to roughly 1e2 to 1e3 1/s;
# gate work function taken level with the silicon valence edge
stack_drop = 0.1 * FIELD * (INTERLAYER + HIGHK_THICKNESS * K_SIO2 / K_HFO2)
release = step + levels[0] + stack_drop
gate_barrier = (RELAXATION - release)**2 / (4 * RELAXATION)
gate_flux = (const.m_e * (const.k * TEMPERATURE)**2
             / (2 * np.pi**2 * const.hbar**3) * 1e-4)
gate_exponent = 2 * (
    np.sqrt(MASS_OXIDE * BARRIER_OXIDE / KINETIC) * (INTERLAYER - DEPTH)
    + np.sqrt(MASS_HIGHK * BARRIER_HIGHK / KINETIC) * HIGHK_THICKNESS)
gate_rate = (CROSS_SECTION * gate_flux
             * np.exp(-gate_exponent - gate_barrier / kt))
side_rate = ATTEMPT * np.exp(-BARRIER_SIDE / kt)

# return from stable state 2 at rate d
d = ATTEMPT * np.exp(-(BARRIER_C + STABILIZATION) / kt)
emission_time = (b + c + d) / (b * d)
reverse = np.linalg.solve(np.array([[d, -d], [-c, b + c]]), np.ones(2))
assert np.isclose(reverse[0], emission_time, rtol=1e-8)
occupancy = 1 / (1 + d / c * (1 + b / a))
generator = np.array([[-a, b, 0], [a, -(b + c), d], [1, 1, 1]])
stationary = np.linalg.solve(generator, np.array([0, 0, 1.0]))
assert np.isclose(stationary[2], occupancy, rtol=1e-8)

# ---------------- printed results ----------------
slow, fast = decay_rates(a, b, c)
spread = np.sqrt(1 - 2 / (a * c * tau**2))
captured = 1 - expm(transient_matrix(a, b, c) * tau)[:, 0].sum()
print(f"T = {TEMPERATURE:.0f} K, kT = {kt:.5f} eV")
print(f"interlayer field = {FIELD:.1f} MV/cm, depth = {DEPTH} nm")
print(f"SiO2 = {INTERLAYER} nm, HfO2 = {HIGHK_THICKNESS} nm")
print(f"permittivities SiO2, Si, HfO2 = {K_SIO2}, {K_SI}, {K_HFO2}")
print(f"hole masses normal, plane = {MASS_NORMAL}, {MASS_PLANE} m_e")
print(f"SiO2 tunnelling: {MASS_OXIDE} m_e, {BARRIER_OXIDE} eV")
print(f"HfO2 tunnelling: {MASS_HIGHK} m_e, {BARRIER_HIGHK} eV")
print(f"cross section = {CROSS_SECTION:.1e} cm2")
print(f"impact rate = {IMPACT_RATE:.1e} 1/s, attempt = {ATTEMPT:.1e} 1/s")
print(f"E_R = {RELAXATION} eV, zero-field level = {LEVEL} eV")
print(f"barrier 2'->2 = {BARRIER_C} eV, 2 below 2' = {STABILIZATION} eV")
print(f"depletion = {DEPLETION:.2e} 1/cm2, holes = {holes:.3e} 1/cm2")
print(f"lowest subband = {levels[0]:.4f} eV, eta = {eta:.4f}")
print(f"energy step Delta = {step:.4f} eV")
print(f"forward barrier at subband edge = {barrier_forward:.4f} eV")
print(f"tunnel factor = {tunnel_factor():.3e}")
print(f"a = {a:.4g} 1/s, b = {b:.4g} 1/s, c = {c:.4g} 1/s")
print(f"tau = {tau:.4g} s")
print(f"parts 1/a, 1/c, b/(ac) = {1/a:.4g}, {1/c:.4g}, {b/(a*c):.4g} s")
print(f"mean visits to 2' = {(b + c) / c:.3f}")
print(f"time in 1 = {(b + c)/(a*c):.4g} s, in 2' = {1/c:.4g} s")
print(f"decay rates = {slow:.4g}, {fast:.4g} 1/s")
print(f"standard deviation / mean = {spread:.5f}")
print(f"fraction captured at t = tau: {captured:.4f}")
print(f"slopes E_a, E_b, E_c = {slope_a:.3f}, {slope_b:.3f}, "
      f"{slope_c:.3f} eV")
print(f"apparent activation energy of tau = {activation:.3f} eV")
print("field MV/cm | a 1/s | b 1/s | c 1/s | tau s | std/mean")
for field in (4.0, 5.0, 6.0, 7.0, 8.0):
    fa, fb, fc = rates(field, TEMPERATURE)
    ft = mean_capture_time(fa, fb, fc)
    fs = np.sqrt(1 - 2 / (fa * fc * ft**2))
    print(f"{field:.0f} | {fa:.3g} | {fb:.3g} | {fc:.3g} | "
          f"{ft:.3g} | {fs:.3f}")
print(f"simulation a,b,c = {ra}, {rb}, {rc} 1/s: mean {sim_mean:.4f} "
      f"+- {sim_error:.4f} s")
print(f"formula for the same rates: {mean_capture_time(ra, rb, rc):.4f} s")
print("neglected effect: factor on a and b | new tau s")
print(f"quantum nuclei ({PHONON} eV): {ratio_quantum:.3f} | "
      f"{scaled_time(ratio_quantum):.4g}")
print(f"barrier lowered by subband energy and slope: {ratio_slope:.3f} | {scaled_time(ratio_slope):.4g}")
print(f"three subbands: {ratio_subbands:.3f} | "
      f"{scaled_time(ratio_subbands):.4g}")
print(f"gate return, Fermi-level window only = {gate_rate:.1e} 1/s")
print(f"tau with this window = {mean_capture_time(a, b+gate_rate, c):.3g} s")
print(f"side path ({BARRIER_SIDE} eV) at most {side_rate:.2e} 1/s")
print(f"side-path bound times tau = {side_rate * tau:.3g}")
print(f"return 2->2' = {d:.3e} 1/s, mean 2->1 time = {emission_time:.4g} s")
print(f"stationary occupancy of 2 = {occupancy:.5f}")
cold = rates(FIELD, 300.0)
print(f"300 K: a, b, c = {cold[0]:.3g}, {cold[1]:.3g}, {cold[2]:.3g} 1/s")
print(f"300 K: tau = {mean_capture_time(*cold):.4g} s")
print(f"field / rough breakdown field ({ROUGH_BREAKDOWN:.0f} MV/cm) = "
      f"{FIELD / ROUGH_BREAKDOWN:.2f}")
print("all assertions hold")
```

It prints:

```
T = 400 K, kT = 0.03447 eV
interlayer field = 6.0 MV/cm, depth = 0.6 nm
SiO2 = 1.0 nm, HfO2 = 2.0 nm
permittivities SiO2, Si, HfO2 = 3.9, 11.7, 20.0
hole masses normal, plane = 0.3, 0.6 m_e
SiO2 tunnelling: 0.4 m_e, 4.5 eV
HfO2 tunnelling: 0.2 m_e, 2.5 eV
cross section = 1.0e-15 cm2
impact rate = 5.0e+13 1/s, attempt = 1.0e+13 1/s
E_R = 2.2 eV, zero-field level = 0.85 eV
barrier 2'->2 = 0.9 eV, 2 below 2' = 0.4 eV
depletion = 3.00e+12 1/cm2, holes = 9.932e+12 1/cm2
lowest subband = 0.2910 eV, eta = 0.7687
energy step Delta = 0.1990 eV
forward barrier at subband edge = 0.6540 eV
tunnel factor = 2.617e-04
a = 1.999 1/s, b = 298.2 1/s, c = 45.76 1/s
tau = 3.782 s
parts 1/a, 1/c, b/(ac) = 0.5001, 0.02185, 3.26 s
mean visits to 2' = 7.517
time in 1 = 3.76 s, in 2' = 0.02185 s
decay rates = 0.2646, 345.7 1/s
standard deviation / mean = 0.99924
fraction captured at t = tau: 0.6321
slopes E_a, E_b, E_c = 0.644, 0.503, 0.900 eV
apparent activation energy of tau = 0.988 eV
field MV/cm | a 1/s | b 1/s | c 1/s | tau s | std/mean
4 | 0.0635 | 3.59e+03 | 45.8 | 1.25e+03 | 1.000
5 | 0.385 | 1.05e+03 | 45.8 | 62.5 | 1.000
6 | 2 | 298 | 45.8 | 3.78 | 0.999
7 | 9.25 | 81.2 | 45.8 | 0.322 | 0.977
8 | 38.8 | 21.2 | 45.8 | 0.0596 | 0.826
simulation a,b,c = 1.0, 2.0, 1.5 1/s: mean 2.9967 +- 0.0062 s
formula for the same rates: 3.0000 s
neglected effect: factor on a and b | new tau s
quantum nuclei (0.05 eV): 2.008 | 3.531
barrier lowered by subband energy and slope: 1.559 | 3.602
three subbands: 1.069 | 3.749
gate return, Fermi-level window only = 2.0e+01 1/s
tau with this window = 4 s
side path (1.2 eV) at most 7.60e-03 1/s
side-path bound times tau = 0.0287
return 2->2' = 4.176e-04 1/s, mean 2->1 time = 2762 s
stationary occupancy of 2 = 0.99863
300 K: a, b, c = 0.00396, 2.41, 0.0076 1/s
300 K: tau = 8.03e+04 s
field / rough breakdown field (10 MV/cm) = 0.60
all assertions hold
```
